# Why random layer thicknesses suppress the harmonic conductance of a multilayer: a program that tests the result

```python
"""
Result under test: at equal interface number and equal material thickness, a long
harmonic multilayer with random layer thicknesses conducts less heat than the
periodic one, because phase disorder localises its waves.
A = Si-like, B = Ge-like; m = cell mass, K = normal spring, K/2 = lateral spring;
g = 4-2cos(kx a)-2cos(ky a); q = phase per cell; Z = lattice impedance;
T = energy transmission; P = number of periods (two interfaces each).
State vector = (displacement, bond force). Each bond is two half-bonds in series.
"""
import numpy as np
from scipy.constants import hbar, k as kB, atomic_mass
from scipy.linalg import eigh_tridiagonal

rng = np.random.default_rng(12)
mass = np.array([56.0, 145.0]) * atomic_mass
spring = np.array([50.0, 40.0])
height = 0.2715e-9
lateral = np.sqrt(2) * height
mean_n = 6
allowed = np.arange(2, 11)
temperature = 50.0
THz = 2 * np.pi * 1e12

# Channels: Gauss points in one quadrant of the lateral zone, midpoint frequencies.
nodes, gauss = np.polynomial.legendre.leggauss(14)
angle = np.pi * (nodes + 1) / 2
gauss = gauss / 2
g_list, w_list = [], []
for i in range(14):
    for j in range(i, 14):
        g_list.append(4 - 2*np.cos(angle[i]) - 2*np.cos(angle[j]))
        w_list.append(gauss[i]*gauss[j]*(1 if i == j else 2))
g_list, w_list = np.array(g_list), np.array(w_list)
n_freq = 280
low = np.sqrt(spring[0]/2*g_list/mass[0])
high = np.sqrt((spring[0]/2*g_list + 4*spring[0])/mass[0])
fraction = (np.arange(n_freq) + 0.5)/n_freq
omega = (low[:, None] + (high-low)[:, None]*fraction).ravel()
g_chan = np.repeat(g_list, n_freq)
measure = np.repeat(w_list*(high-low)/n_freq, n_freq)


def mode_heat(w, temp):
    x = hbar*w/(kB*temp)
    return kB*(x/2/np.sinh(x/2))**2


def conductance_weight(temp):
    return 3/lateral**2*measure/(2*np.pi)*mode_heat(omega, temp)


weight = conductance_weight(temperature)
weight300 = conductance_weight(300.0)
D = [spring[s]/2*g_chan - mass[s]*omega**2 for s in (0, 1)]
Z_lead = np.sqrt(-D[0]*spring[0]/(1 + D[0]/(4*spring[0])))


def times(L, M):
    return (L[0]*M[0]+L[1]*M[2], L[0]*M[1]+L[1]*M[3],
            L[2]*M[0]+L[3]*M[2], L[2]*M[1]+L[3]*M[3])


# Layer matrices are built cell by cell from the equations of motion.
one, zero = np.ones_like(omega), np.zeros_like(omega)
layers = []
for s in (0, 1):
    half = (one, one/(2*spring[s]), zero, one)
    site = (one, zero, D[s], one)
    cell = times(half, times(site, half))
    table = {1: cell}
    for n in range(2, 11):
        table[n] = times(cell, table[n-1])
    layers.append(table)


def transmission(nB, nA):
    M = (one, zero, zero, one)
    logscale = np.zeros_like(omega)
    for i, (b, a) in enumerate(zip(nB, nA)):
        M = times(layers[0][int(a)], times(layers[1][int(b)], M))
        if (i + 1) % 9 == 0:
            size = abs(M[0])+abs(M[3])+abs(M[1])*Z_lead+abs(M[2])/Z_lead
            M = tuple(x/size for x in M)
            logscale += np.log(size)
    denominator = (M[0]+M[3])**2 + (M[1]*Z_lead-M[2]/Z_lead)**2
    return 4/denominator*np.exp(-2*logscale)


def random_layers(P):
    values = np.tile(allowed, P//9)
    return rng.permutation(values), rng.permutation(values)


def site_types(nB, nA):
    return np.concatenate([np.r_[np.ones(int(b), int), np.zeros(int(a), int)]
                           for b, a in zip(nB, nA)])


def green_transmission(w, g, nB, nA):
    kind = np.r_[0, site_types(nB, nA), 0]
    ks, ms = spring[kind], mass[kind]
    bond = 2*ks[:-1]*ks[1:]/(ks[:-1]+ks[1:])
    diagonal = ms*w*w - ks/2*g - np.r_[spring[0], bond] - np.r_[bond, spring[0]]
    H = np.diag(diagonal.astype(complex)) + np.diag(bond, 1) + np.diag(bond, -1)
    q = np.arccos(1 + (spring[0]/2*g-mass[0]*w*w)/(2*spring[0]))
    H[0, 0] += spring[0]*np.exp(1j*q)
    H[-1, -1] += spring[0]*np.exp(1j*q)
    source = np.zeros(len(kind), complex)
    source[-1] = 1
    return (2*spring[0]*np.sin(q))**2*abs(np.linalg.solve(H, source)[0])**2


# Transfer matrices against a full Green-function solution.
nB, nA = random_layers(9)
T_test = transmission(nB, nA)
for i in rng.choice(np.flatnonzero(T_test > 1e-3), 12, replace=False):
    direct = green_transmission(omega[i], g_chan[i], nB, nA)
    assert abs(direct/T_test[i]-1) < 1e-5

# Bloch phase and single-interface transmission.
both = (D[1] < 0) & (D[1] > -4*spring[1])
q_both = [np.arccos(1 + D[s][both]/(2*spring[s])) for s in (0, 1)]
Z_both = [2*spring[s]*np.tan(q_both[s]/2) for s in (0, 1)]
period = times(layers[0][mean_n], layers[1][mean_n])
cosQ = (period[0]+period[3])/2
ratio = Z_both[1]/Z_both[0]
bloch = (np.cos(mean_n*q_both[0])*np.cos(mean_n*q_both[1])
         - (ratio+1/ratio)/2*np.sin(mean_n*q_both[0])*np.sin(mean_n*q_both[1]))
assert np.allclose(bloch, cosQ[both], atol=1e-7, rtol=1e-7)
t_both = 4*ratio/(1+ratio)**2


def axis_wave(w):
    q = 2*np.arcsin(w/2*np.sqrt(mass/spring))
    return q, 2*spring*np.tan(q/2)


w_test = 2*THz
qt, zt = axis_wave(w_test)
t_axis = 4*zt[0]*zt[1]/(zt.sum())**2
# A step solved on the lattice: A extends to site 0, B starts at site 1.
kj = 2*spring[0]*spring[1]/spring.sum()
eq = np.array([
    [mass[0]*w_test**2-spring[0]-kj+spring[0]*np.exp(1j*qt[0]), kj],
    [kj, mass[1]*w_test**2-spring[1]-kj+spring[1]*np.exp(1j*qt[1])]])
amp = np.linalg.solve(eq, np.array([1, 0]))[1]
step_T = 4*spring[0]*np.sin(qt[0])*spring[1]*np.sin(qt[1])*abs(amp)**2
assert abs(step_T-t_axis) < 1e-10

# Length-independent periodic transmission after averaging Fabry-Perot fringes.
T_one = transmission([mean_n], [mean_n])
passing = abs(cosQ) < 1
T_plateau = np.zeros_like(omega)
excess = np.maximum(1/T_one[passing]-1, 0)
T_plateau[passing] = 1/np.sqrt(1+excess/(1-cosQ[passing]**2))
G_plateau = weight @ T_plateau


def log_decay(w, P1, P2, samples, uniform_phase=False):
    """Mean decay of ln T per period, from explicit random products."""
    q, z = axis_wave(w)
    lead = w*np.sqrt(mass.mean()/np.mean(1/spring))
    M = (np.ones(samples), np.zeros(samples), np.zeros(samples), np.ones(samples))
    recorded = 0.0
    for p in range(1, P2+1):
        for s in (1, 0):
            if uniform_phase:
                phase = rng.uniform(0, 2*np.pi, samples)
            else:
                phase = q[s]*rng.integers(2, 11, samples)
            c, sn = np.cos(phase), np.sin(phase)
            M = times((c, sn/z[s], -z[s]*sn, c), M)
        if p == P1 or p == P2:
            value = np.mean(np.log(((M[0]+M[3])**2+(M[1]*lead-M[2]/lead)**2)/4))
            if p == P1:
                recorded = value
    return (value-recorded)/(P2-P1)


def predicted_decay(w):
    q, z = axis_wave(w)
    chiA, chiB = [np.mean(np.exp(2j*x*allowed)) for x in q]
    t = 4*z[0]*z[1]/(z.sum())**2
    return -2*np.log(t)*((1-chiA)*(1-chiB)/(1-chiA*chiB)).real


uniform_decay = log_decay(w_test, 100, 500, 2000, True)
assert abs(uniform_decay/(-2*np.log(t_axis))-1) < 0.05  # sampling error
decay_rows = []
for f in (0.3, 1.0, 2.0, 3.0):
    measured, formula = log_decay(f*THz, 300, 900, 2000), predicted_decay(f*THz)
    decay_rows.append((f, measured, formula))
    assert abs(measured/formula-1) < 0.15  # next order in reflection, sampling
w_low = 0.05*THz
ql, zl = axis_wave(w_low)
t_low = 4*zl[0]*zl[1]/(zl.sum())**2
long_wave = -8*np.log(t_low)*allowed.var()*(ql[0]*ql[1]/ql.sum())**2
low_decay = log_decay(w_low, 0, 3000, 4000)
assert abs(low_decay/long_wave-1) < 0.10  # next order in reflection, sampling

# Conductance of periodic, random and phase-blind stacks.
lengths = (9, 18, 36, 72, 144)
rows, random_T, periodic_T = [], {}, {}
for P in lengths:
    T_per = transmission([mean_n]*P, [mean_n]*P)
    values, T_sum = [], np.zeros_like(omega)
    for _ in range(12):
        T_ran = transmission(*random_layers(P))
        values.append(weight @ T_ran)
        T_sum += T_ran
    random_T[P], periodic_T[P] = T_sum/12, T_per
    T_blind = 1/(1+2*P*(1-t_both)/t_both)
    rows.append((P, weight @ T_per, np.mean(values),
                 np.std(values, ddof=1)/np.sqrt(12), weight[both] @ T_blind))
# Phase-blind formula against adding interfaces one at a time.
total = t_axis
for _ in range(71):
    total = total*t_axis/(1-(1-total)*(1-t_axis))
assert abs(total-1/(1+72*(1-t_axis)/t_axis)) < 1e-12
for P, per, ran, err, blind in rows:
    if P >= 36:
        assert ran + 4*err < per
assert abs(rows[-1][1]/G_plateau-1) < 0.04  # finite sampling of fringes
assert rows[-1][2] < rows[-2][2] < rows[-3][2]

# Repeating one disordered block restores Bloch waves.
repeat = {72: [], 144: []}
for _ in range(6):
    bB, bA = random_layers(9)
    for P in repeat:
        repeat[P].append(weight @ transmission(np.tile(bB, P//9), np.tile(bA, P//9)))
repeat_ratio = np.mean(repeat[144])/np.mean(repeat[72])
random_ratio = rows[-1][2]/rows[-2][2]
assert repeat_ratio > random_ratio + 0.1

# Disorder removes pass-band heat but adds some heat in the stop bands.
band = [(weight*mask) @ T for mask in (passing, ~passing)
        for T in (periodic_T[72], random_T[72])]
assert band[1] < band[0] and band[3] > band[2]


def median_frequency(T):
    order = np.argsort(omega)
    total_heat = np.cumsum((weight*T)[order])
    return omega[order][np.searchsorted(total_heat, total_heat[-1]/2)]


median_per = median_frequency(periodic_T[144])
median_ran = median_frequency(random_T[144])
assert median_ran < median_per


def participation(nB, nA):
    kind = site_types(nB, nA)
    ks, ms = spring[kind], mass[kind]
    bond = 2*ks[:-1]*ks[1:]/(ks[:-1]+ks[1:])
    unit = spring[0]/mass[0]
    diagonal = (np.r_[0, bond]+np.r_[bond, 0])/ms/unit
    values, vectors = eigh_tridiagonal(diagonal, -bond/np.sqrt(ms[:-1]*ms[1:])/unit)
    f = np.sqrt(np.maximum(values, 0)*unit)/THz
    pr = 1/(len(kind)*np.sum(vectors**4, axis=0))
    return pr[(f > 0.005) & (f < 0.1)].mean(), pr[(f > 1.5) & (f < 3)].mean()


pr_per = participation([mean_n]*144, [mean_n]*144)
pr_ran = np.mean([participation(*random_layers(144)) for _ in range(2)], axis=0)
assert pr_ran[1] < 0.6*pr_per[1] and pr_ran[0] > 0.8*pr_per[0]

# Even B thicknesses share a transparent frequency despite their random order.
w_clear = np.sqrt(2*spring[1]/mass[1])
even = rng.choice([2, 4, 6, 8, 10], 36)
T_even = green_transmission(w_clear, 0, even, random_layers(36)[1])
T_general = np.exp(np.mean([np.log(green_transmission(w_clear, 0, *random_layers(36)))
                            for _ in range(20)]))
assert abs(T_even-1) < 1e-7 and T_general < 0.1

# Rough sizes of neglected scattering; conductivities are rough Ge values.
speed = height*np.sqrt(spring/mass)
kz = (np.arange(40)+0.5)*np.pi/40
w_ge = np.sqrt((spring[1]/2*g_list[:, None]+2*spring[1]*(1-np.cos(kz)))/mass[1])
anharmonic = []
for temp, conductivity in ((50.0, 600.0), (300.0, 60.0)):
    heat = 3*np.sum(w_list[:, None]*mode_heat(w_ge, temp))/40/(height*lateral**2)
    anharmonic.append((temp, conductivity, heat, 3*conductivity/(heat*speed[1])))
stack_speed = 2/np.sum(1/speed)
mass_variance = ((mass[1]-mass[0])/(mass[1]+mass[0]))**2
atom_volume = height*lateral**2/2
mix_rate = atom_volume*mass_variance*median_per**4/(4*np.pi*stack_speed**3)
mix_length = mean_n*stack_speed/mix_rate

print(f"cell masses A, B: {mass[0]/atomic_mass:.0f}, {mass[1]/atomic_mass:.0f} u")
print(f"normal springs A, B: {spring[0]:.0f}, {spring[1]:.0f} N/m; lateral: half")
print(f"cell height, lateral spacing: {height*1e9:.4f}, {lateral*1e9:.4f} nm")
print(f"sound speeds A, B: {speed[0]:.0f}, {speed[1]:.0f} m/s")
print(f"mean layer: {mean_n} cells = {mean_n*height*1e9:.3f} nm")
print(f"random thickness: {allowed[0]} to {allowed[-1]} cells, "
      f"variance {allowed.var():.3f} cells^2")
print(f"interface density: {1e-9/(mean_n*height):.4f} per nm")
print(f"2 THz, normal incidence: phases per cell A, B {qt[0]:.4f}, {qt[1]:.4f} rad")
print(f"2 THz interface transmission, reflection: {t_axis:.5f}, {1-t_axis:.5f}")
print(f"2 THz uniform-phase decay/period: direct {uniform_decay:.5f}, "
      f"formula {-2*np.log(t_axis):.5f}")
for f, measured, formula in decay_rows:
    print(f"{f:.1f} THz decay/period: direct {measured:.5f}, formula {formula:.5f}, "
          f"length {2*mean_n*height*1e9/measured:.1f} nm")
print(f"0.05 THz decay/period: direct {low_decay:.3e}, long-wave {long_wave:.3e}")
print(f"Conductances at {temperature:.0f} K in MW/(m^2 K):")
print(f"bare A lead {weight.sum()/1e6:.2f}; periodic plateau {G_plateau/1e6:.2f}")
for P, per, ran, err, blind in rows:
    print(f"P={P}, L={P*2*mean_n*height*1e9:.1f} nm: periodic {per/1e6:.2f}, "
          f"random {ran/1e6:.2f} +/- {err/1e6:.2f}, phase-blind {blind/1e6:.2f}")
print(f"random/periodic at P=72, 144: {rows[-2][2]/rows[-2][1]:.3f}, "
      f"{rows[-1][2]/rows[-1][1]:.3f}")
print(f"G(P=144)/G(P=72): random {random_ratio:.3f}, repeated block {repeat_ratio:.3f}")
print(f"mean G over six repeated blocks at P=72, 144: {np.mean(repeat[72])/1e6:.2f}, "
      f"{np.mean(repeat[144])/1e6:.2f} MW/(m^2 K)")
print(f"P=72 pass bands: periodic {band[0]/1e6:.2f}, random {band[1]/1e6:.2f} MW/(m^2 K)")
print(f"P=72 stop bands (not converged in channel grid): periodic {band[2]/1e6:.4f}, random {band[3]/1e6:.4f} MW/(m^2 K)")
print(f"P=144 median heat frequency: periodic {median_per/THz:.3f}, "
      f"random {median_ran/THz:.3f} THz")
print(f"participation below 0.1 THz: periodic {pr_per[0]:.3f}, random {pr_ran[0]:.3f}")
print(f"participation 1.5-3 THz: periodic {pr_per[1]:.3f}, random {pr_ran[1]:.3f}")
print(f"transparent frequency {w_clear/THz:.3f} THz, P=36: even-B T {T_even:.6f}, "
      f"general typical T {T_general:.2e}")
print(f"300 K, P=72: periodic {weight300@periodic_T[72]/1e6:.2f}, "
      f"random {weight300@random_T[72]/1e6:.2f} MW/(m^2 K)")
for temp, conductivity, heat, path in anharmonic:
    print(f"rough Ge at {temp:.0f} K: conductivity {conductivity:.0f} W/(m K), "
          f"model heat {heat/1e6:.3f} MJ/(m^3 K), grey path {path*1e9:.0f} nm")
print(f"one mixed cell layer/interface, {median_per/THz:.3f} THz: "
      f"scattering length without lattice dispersion (Debye) {mix_length*1e9:.0f} nm")
print("checks complete")
```

It prints:

```
cell masses A, B: 56, 145 u
normal springs A, B: 50, 40 N/m; lateral: half
cell height, lateral spacing: 0.2715, 0.3840 nm
sound speeds A, B: 6296, 3499 m/s
mean layer: 6 cells = 1.629 nm
random thickness: 2 to 10 cells, variance 6.667 cells^2
interface density: 0.6139 per nm
2 THz, normal incidence: phases per cell A, B 0.5488, 1.0184 rad
2 THz interface transmission, reflection: 0.94856, 0.05144
2 THz uniform-phase decay/period: direct 0.10542, formula 0.10563
0.3 THz decay/period: direct 0.00890, formula 0.00827, length 366.1 nm
1.0 THz decay/period: direct 0.11913, formula 0.11993, length 27.3 nm
2.0 THz decay/period: direct 0.12130, formula 0.12166, length 26.9 nm
3.0 THz decay/period: direct 0.22498, formula 0.22256, length 14.5 nm
0.05 THz decay/period: direct 1.387e-04, long-wave 1.334e-04
Conductances at 50 K in MW/(m^2 K):
bare A lead 119.16; periodic plateau 19.77
P=9, L=29.3 nm: periodic 19.98, random 4.71 +/- 0.09, phase-blind 8.57
P=18, L=58.6 nm: periodic 19.79, random 1.68 +/- 0.03, phase-blind 4.99
P=36, L=117.3 nm: periodic 19.67, random 0.43 +/- 0.02, phase-blind 2.73
P=72, L=234.6 nm: periodic 19.61, random 0.08 +/- 0.01, phase-blind 1.44
P=144, L=469.2 nm: periodic 19.60, random 0.02 +/- 0.00, phase-blind 0.74
random/periodic at P=72, 144: 0.004, 0.001
G(P=144)/G(P=72): random 0.283, repeated block 1.001
mean G over six repeated blocks at P=72, 144: 2.77, 2.77 MW/(m^2 K)
P=72 pass bands: periodic 19.60, random 0.07 MW/(m^2 K)
P=72 stop bands (not converged in channel grid): periodic 0.0071, random 0.0114 MW/(m^2 K)
P=144 median heat frequency: periodic 2.919, random 0.275 THz
participation below 0.1 THz: periodic 0.557, random 0.550
participation 1.5-3 THz: periodic 0.547, random 0.095
transparent frequency 2.901 THz, P=36: even-B T 1.000000, general typical T 1.11e-03
300 K, P=72: periodic 37.90, random 0.09 MW/(m^2 K)
rough Ge at 50 K: conductivity 600 W/(m K), model heat 0.368 MJ/(m^3 K), grey path 1399 nm
rough Ge at 300 K: conductivity 60 W/(m K), model heat 0.999 MJ/(m^3 K), grey path 52 nm
one mixed cell layer/interface, 2.919 THz: scattering length without lattice dispersion (Debye) 70 nm
checks complete
```
